# Overlap Factors for Hole Scattering in the Spherical Luttinger Model

## What symmetry fixes

In semiconductors such as GaAs the valence band has its top at $\mathbf k=0$, where spin-orbit coupling leaves four degenerate states with angular momentum $J=3/2$. A hole near this top has its internal state in that four-dimensional space. In the spherical model the heavy ($h$) and light ($l$) bands are doublets whose internal states depend on the direction $\mathbf n=\mathbf k/k$ alone. Scattering from $\mathbf k$ to $\mathbf k'$ therefore carries the dimensionless factor

$$G_{ab}=\tfrac12\sum_{\mu\in a}\sum_{\nu\in b}|\langle\mu,\mathbf n|\nu,\mathbf n'\rangle|^2=\tfrac12\,\mathrm{Tr}[P_a(\mathbf n)P_b(\mathbf n')],\tag{1}$$

averaged over the initial doublet and summed over the final one. $P_a$ projects on band $a$.

The projector on the states with $\mathbf n\cdot\mathbf J=\pm3/2$, which will turn out to be the heavy ones, is

$$P_h(\mathbf n)=\tfrac12\left[(\mathbf n\cdot\mathbf J)^2-\tfrac14\right],\qquad P_l=1-P_h.\tag{2}$$

The bracket is 2 for $\pm3/2$ and 0 for $\pm1/2$. Since $P_h$ is quadratic in $\mathbf n$ and unchanged by $\mathbf n\to-\mathbf n$, and since the trace depends only on the angle $\theta$ between $\mathbf n$ and $\mathbf n'$, the form must be $G_{hh}=A+B\cos^2\theta$.

Two conditions fix the constants. At $\theta=0$ the trace in (1) is $\mathrm{Tr}\,P_h=2$, so $A+B=1$. Next, average $P_h(\mathbf n')$ over all directions. The result is invariant under rotations and commutes with all components of $\mathbf J$, so it is a multiple of the identity; its trace is 2, so it is half the identity. Hence the mean of $G_{hh}$ is $\tfrac12\cdot\tfrac12\cdot2=\tfrac12$. The mean of $\cos^2\theta$ is $1/3$, so $A+B/3=1/2$. Subtraction gives $B=3/4$, $A=1/4$:

$$G_{hh}=G_{ll}=\frac{1+3\cos^2\theta}{4},\qquad G_{hl}=G_{lh}=\frac34\sin^2\theta.\tag{3}$$

The other entries follow from $P_l=1-P_h$: $G_{hl}=\tfrac12\mathrm{Tr}P_h-G_{hh}=1-G_{hh}$, and likewise $G_{ll}=1-G_{lh}$. The eigenvectors give the same result and show in addition what happens to each separate state.

## The Hamiltonian and its eigenvectors

Count hole energy as positive, downward from the band edge. With free electron mass $m_0$ and Luttinger parameters $\gamma_1$ and $\gamma_2=\gamma_3=\gamma$,

$$H=\frac{\hbar^2}{2m_0}\left[\left(\gamma_1+\tfrac52\gamma\right)k^2-2\gamma(\mathbf k\cdot\mathbf J)^2\right].\tag{4}$$

$H$ commutes with the helicity $\lambda=\mathbf n\cdot\mathbf J$, so its eigenvalues are $(\hbar^2k^2/2m_0)(\gamma_1+\tfrac52\gamma-2\gamma\lambda^2)$. Inserting $\lambda^2=9/4$ and $1/4$ gives masses $m_b=r_bm_0$ with

$$\frac1{r_h}=\gamma_1-2\gamma,\qquad \frac1{r_l}=\gamma_1+2\gamma.\tag{5}$$

For $0<\gamma<\gamma_1/2$ both masses are positive and $\lambda=\pm3/2$ is the heavier pair, as (2) assumed.

To construct the helicity states, regard spin 3/2 as the symmetric product of three spins 1/2. Write a spinor $a|\uparrow\rangle+b|\downarrow\rangle$ as $ax+by$; a symmetric product of three spinors is then a cubic polynomial. The normalized state with $J_z=1/2$ is $(\uparrow\uparrow\downarrow+\uparrow\downarrow\uparrow+\downarrow\uparrow\uparrow)/\sqrt3$. The monomial $x^2y$ stands for one third of the sum in the bracket, so this state is $\sqrt3\,x^2y$. The basis for $J_z=3/2,1/2,-1/2,-3/2$ is thus

$$x^3,\quad\sqrt3\,x^2y,\quad\sqrt3\,xy^2,\quad y^3.\tag{6}$$

Let $\mathbf n$ have polar angle $\theta$ and azimuth $\phi$, and put $C=\cos(\theta/2)$, $S=\sin(\theta/2)$. The spinors along and against $\mathbf n$ are

$$p=Cx+Se^{i\phi}y,\qquad q=-Sx+Ce^{i\phi}y.\tag{7}$$

By the rule (6), now applied along $\mathbf n$, the states with $\lambda=3/2,1/2,-1/2,-3/2$ are $p^3,\sqrt3p^2q,\sqrt3pq^2,q^3$. Each power of $y$ brings one factor $e^{i\phi}$. Leaving these factors aside for the moment,

$$p^3=C^3x^3+3C^2S\,x^2y+3CS^2\,xy^2+S^3y^3,$$

$$p^2q=-C^2S\,x^3+(C^3-2CS^2)x^2y+(2C^2S-S^3)xy^2+CS^2y^3.$$

The products $pq^2$ and $q^3$ expand in the same way. To read off components in the basis (6), divide the two middle coefficients by $\sqrt3$. With the phases restored,

$$\begin{aligned}
u_{3/2}&=(C^3,\ \sqrt3C^2Se^{i\phi},\ \sqrt3CS^2e^{2i\phi},\ S^3e^{3i\phi}),\\
u_{1/2}&=(-\sqrt3C^2S,\ C(C^2-2S^2)e^{i\phi},\ S(2C^2-S^2)e^{2i\phi},\ \sqrt3CS^2e^{3i\phi}),\\
u_{-1/2}&=(\sqrt3CS^2,\ -S(2C^2-S^2)e^{i\phi},\ C(C^2-2S^2)e^{2i\phi},\ \sqrt3C^2Se^{3i\phi}),\\
u_{-3/2}&=(-S^3,\ \sqrt3CS^2e^{i\phi},\ -\sqrt3C^2Se^{2i\phi},\ C^3e^{3i\phi}).
\end{aligned}\tag{8}$$

## The overlaps, state by state

Put the initial wavevector along $z$. The initial states are then the basis states themselves, and the overlaps are the components in (8). An initial heavy state with $J_z=3/2$ goes to the two heavy states at $\mathbf n'$ with total weight

$$C^6+S^6=(C^2+S^2)^3-3C^2S^2(C^2+S^2)=1-3C^2S^2.\tag{9}$$

Since $CS=\tfrac12\sin\theta$, this is $1-\tfrac34\sin^2\theta=(1+3\cos^2\theta)/4$. The fourth components give the same sum for $J_z=-3/2$. An initial light state with $J_z=1/2$ goes to the heavy states with weight

$$3C^4S^2+3C^2S^4=3C^2S^2=\tfrac34\sin^2\theta,\tag{10}$$

and $J_z=-1/2$ gives the same. Because the four final states are complete, the weights into the light band are one minus (9) and one minus (10), which completes (3).

The factor is also the same for any superposition within the initial doublet. A dependence on the superposition could come only from the off-diagonal elements of $P_h(\mathbf n')$ inside the doublet. For the heavy pair this element is the sum over $u_{\pm3/2}$ of the first component times the conjugate of the fourth:

$$C^3S^3e^{-3i\phi}-S^3C^3e^{-3i\phi}=0.\tag{11}$$

For the light pair, the second and third components give $3C^3S^3e^{-i\phi}-3C^3S^3e^{-i\phi}=0$. Since $P_l=1-P_h$, its off-diagonal elements vanish too. The average over initial states in (1) therefore hides no variation between them.

In forward scattering the internal state is kept and no interband transition occurs. At $60^\circ$ the intraband factor has fallen to 0.4375, and at $90^\circ$ to 0.25. It returns to one at $180^\circ$: the state with $J_z=3/2$ has helicity $3/2$ along $+z$ and $-3/2$ along $-z$, so it belongs to the heavy band for both directions. The two factors are equal where $\cos^2\theta=1/3$, at about $55^\circ$ and $125^\circ$. Direct numerical diagonalization of (4) at 3000 random pairs of wavevectors reproduced (3) with a largest absolute error of $1.2\times10^{-15}$.

## When the factors multiply a scattering rate

A hole state is $e^{i\mathbf k\cdot\mathbf r}\sum_mc_m(\mathbf n)u_m(\mathbf r)$, where the $u_m$ are the four band-edge Bloch functions. The matrix element of a potential $V(\mathbf r)$ is

$$\sum_{m'm}c_{m'}^*(\mathbf n')c_m(\mathbf n)\int e^{-i(\mathbf k'-\mathbf k)\cdot\mathbf r}\,V\,u_{m'}^*u_m\,d^3r.\tag{12}$$

The product $u_{m'}^*u_m$ has the period of the lattice. If $V$ is smooth over a unit cell, only the cell average of this product contributes, and orthonormality makes it proportional to $\delta_{m'm}$. The matrix element is then a Fourier component of $V$ times the overlap of the coefficient vectors, and its square, summed over the final doublet, carries $G_{ab}$.

A substitutional atom is not smooth, but it can lead to the same result. Its site has tetrahedral symmetry, and the four functions $u_m$ form an irreducible representation of that group. A perturbation with the full site symmetry commutes with the group, so by Schur's lemma its matrix in this space is a multiple of the identity. This holds at leading order in $k$.

Shear strain behaves differently. It couples through matrices such as $Q=J_z^2-5/4$. Take $\mathbf k=\mathbf k'$ and a heavy hole. For $\mathbf k$ along $z$, $Q=9/4-5/4=1$. For $\mathbf k$ along $x$, the mean of $J_z^2$ in a state with $J_x=\pm3/2$ is $\tfrac12(15/4-9/4)=3/4$, so $\langle Q\rangle=-1/2$. The two heavy states differ by three units of $J_x$, which $J_z^2$ cannot bridge, so there is no off-diagonal element. The factor that replaces $G_{hh}$ is $1$ in the first case and $1/4$ in the second, although $\theta=0$ in both. Equation (3) does not apply to such coupling.

## A short-range scatterer: one relaxation time for both bands

Consider a random alloy in which a fraction $x$ of the cation sites holds the second species. Let $U$ be the difference between the two site potentials and $\Omega$ the volume per cation. Relative to the average crystal, site $i$ has potential $U(c_i-x)$, with $c_i=1$ or 0. For $N$ sites in a crystal of volume $N\Omega$, the matrix element without overlap is $M=N^{-1}\sum_iU(c_i-x)e^{-i(\mathbf k'-\mathbf k)\cdot\mathbf R_i}$. For independent sites the cross terms average to zero, and $\langle(c_i-x)^2\rangle=x(1-x)$. Therefore

$$\langle|M|^2\rangle=\frac{x(1-x)U^2}{N}=\frac{W}{N\Omega},\qquad W=x(1-x)\,\Omega\,U^2.\tag{13}$$

The density of states per spin and volume is

$$D_b(E)=\frac{4\pi k_b^2}{(2\pi)^3}\frac{dk_b}{dE}=\frac{m_bk_b}{2\pi^2\hbar^2},\tag{14}$$

where $k_b=\sqrt{2m_bE}/\hbar$. Both final spin states are already summed in $G_{ab}$, so $D_b$ must be the value for one spin.

A force $\mathbf F$ changes the distribution by $-(\partial f_0/\partial E)\,\tau_b\,\mathbf F\cdot\mathbf v_b$. Scattering back into $\mathbf k$ involves the angular mean of $G_{ab}(\theta)\,\mathbf n'$, which equals $\mathbf n$ times the mean of $G_{ab}\cos\theta$. That mean is zero because $G_{ab}$ is even in $\cos\theta$. What remains is scattering out. With the angular mean $\tfrac12$ for each $G_{ab}$, Fermi's golden rule in the Born approximation gives

$$\frac1{\tau(E)}=\frac{2\pi}{\hbar}\,W\,\frac{D_h(E)+D_l(E)}2.\tag{15}$$

Both bands have the same relaxation time, because each hole has equal angular weight for ending in either band and the densities of states do the rest.

For a dilute hole gas $-\partial f_0/\partial E=f_0/k_BT$, and the mobility is

$$\mu=\frac{e}{3k_BT}\,\frac{\sum_b\int D_bv_b^2\,\tau\,e^{-E/k_BT}dE}{\sum_b\int D_b\,e^{-E/k_BT}dE}.\tag{16}$$

Put $E=yk_BT$. Then $v_b^2=2yk_BT/(r_bm_0)$, $D_b\propto r_b^{3/2}y^{1/2}$ and $\tau=\tau(k_BT)\,y^{-1/2}$. The numerator integral is $\int ye^{-y}dy=\Gamma(2)$, with weight $r_b^{3/2}/r_b=r_b^{1/2}$; the denominator is $\Gamma(3/2)$ with weight $r_b^{3/2}$. Using $\tfrac32\Gamma(3/2)=\Gamma(5/2)$,

$$\mu=\frac{e\,\tau(k_BT)}{m_0}\,\frac{\Gamma(2)}{\Gamma(5/2)}\,\frac{r_h^{1/2}+r_l^{1/2}}{r_h^{3/2}+r_l^{3/2}}.\tag{17}$$

## Example: Al$_{0.3}$Ga$_{0.7}$As at 77 K

Take rough typical values: $\gamma_1=6.0$, $\gamma_2=1.7$, $\gamma_3=2.4$, $U=0.5$ eV and lattice constant 0.565 nm. Of the five components of the quadratic anisotropic term, two carry $\gamma_2$ and three carry $\gamma_3$, so the spherical average is $\gamma=(2\gamma_2+3\gamma_3)/5=2.12$. Equation (5) gives $r_h=1/1.76=0.568$ and $r_l=1/10.24=0.0977$.

With four cations per cubic cell, $\Omega=0.565^3/4=0.0451$ nm³, and

$$W=0.3\times0.7\times0.0451\times0.5^2=2.37\times10^{-3}\ \text{eV}^2\,\text{nm}^3.$$

At $E=k_BT=6.635$ meV the densities of states are $D_h=0.1188$ and $D_l=0.0085$ eV$^{-1}$nm$^{-3}$, with half-sum 0.0637. Equation (15), with $\hbar=6.582\times10^{-16}$ eV s, gives $1/\tau=1.44\times10^{12}$ s$^{-1}$, or $\tau=0.695$ ps. Then $e\tau/m_0=1223$ cm²/Vs, and

$$\mu=1223\times0.7523\times2.324\approx2.1\times10^3\ \text{cm}^2/\text{Vs}.$$

Two other treatments, with every parameter held fixed, show what the overlaps do. Setting all four factors to one doubles the rate (15) and halves the mobility, to about 1070 cm²/Vs. Treating the bands as separate, with unit overlap inside each and no transfer between them, gives about 5500 cm²/Vs, 2.6 times the correct model value. In that treatment $\tau_b=\tau(D_h+D_l)/(2D_b)$: the heavy holes relax in $0.54\tau$ and the light holes in $7.5\tau$. The weight of each band in the mobility becomes proportional to $1/r_b$, so the light holes carry about 85% of the current, against 29% in (17). The excess arises because light holes are denied access to the large heavy-hole density of states.

## A long-range scatterer

A weakly screened Coulomb centre favours small angles, where $G_{hh}$ is near one. For intraband momentum relaxation of heavy holes in the Born approximation, put $t=1-\cos\theta$ and $\delta=\kappa^2/2k_h^2$, with $1/\kappa$ the screening length. The squared potential varies as $(t+\delta)^{-2}$. Without overlap the angular integral is

$$I_0=\int_0^2\frac{t\,dt}{(t+\delta)^2}=\ln\frac{2+\delta}{\delta}-\frac{2}{2+\delta}\approx\ln\frac2\delta-1.\tag{18}$$

The overlap removes the fraction $1-G_{hh}=\tfrac34\sin^2\theta=\tfrac34t(2-t)$. For $\delta\to0$ the reduction is

$$\frac34\int_0^2\frac{t^2(2-t)}{(t+\delta)^2}dt\to\frac34\int_0^2(2-t)\,dt=\frac32.\tag{19}$$

It is a constant subtracted from a logarithm, not a factor of one half. For a screening length of 66.3 nm and a heavy hole at 9.95 meV, $k_h=0.385$ nm$^{-1}$ and $\delta=7.7\times10^{-4}$. The integral falls from 6.9 to 5.4, or by 22%. Interband transitions then add a separate contribution. These numbers show how the overlap acts within the Born approximation, which is not accurate for this example. With permittivity 12 the heavy-hole Bohr radius $a_B$ is about 1.1 nm and $k_ha_B\approx0.43$, whereas the approximation needs $k_ha_B\gg1$. For a single band without overlap, the partial-wave transport cross-section of the attractive centre is about two thirds of the Born value.

## What the model leaves out

Real bands are warped, since $\gamma_2\neq\gamma_3$. Over the 3000 random pairs, the warped $G_{hh}$ departed from (3) by 0.055 root mean square and by at most 0.17, in absolute terms. The factor $\tfrac12$ in (15) nevertheless survives. The heavy projector averaged over a constant-energy surface, weighted by density of states, commutes with the cubic group and has trace 2, so it is again half the identity. In-scattering still vanishes, because the projectors are even and the velocity odd in $\mathbf k'$. Warping raises the heavy density of states by 12% and lowers the light one by 0.3%, which shortens $\tau$ by about 10%. Warping also raises the inverse conductivity mass of the heavy holes from 1.76 to about 1.95, so the alloy-limited mobility falls by only about 5%.

The split-off band, 0.33 eV away, cannot mix with heavy states in the spherical model: it has $J=1/2$, hence no helicity $\pm3/2$. At $\tfrac32k_BT=9.95$ meV it makes up $3\times10^{-4}$ of a light state and changes $G_{ll}$ by at most $5\times10^{-4}$ over the angles sampled. The split-off share of a light state grows at first as the square of the hole energy, so the error becomes noticeable well before that energy reaches the splitting.

Other scattering is more important. The following rates, relative to the alloy rate at 9.95 meV, are estimates from the usual coupling formulas:

- Absorption of 36 meV polar optical phonons adds 4% for both bands. Emission is impossible at this energy.
- Acoustic phonons add about 16%. This treats the coupling as a scalar of 7 eV with an elastic constant of 140 GPa; the real coupling includes shear, for which (3) fails.
- Ionized acceptors at $10^{15}$ cm$^{-3}$ add 6% for heavy and 13% for light holes. The Born approximation is not accurate for heavy holes at this energy, so these are orders of magnitude.
- Piezoelectric coupling to acoustic phonons, with a constant of about 0.18 C/m², adds roughly 5% for heavy and 10% for light holes.

The first three together would lower the mobility by roughly a quarter, and piezoelectric scattering by a few percent more. This is only an estimate from one energy: impurity scattering weighs more for slower holes, and holes above 36 meV can also emit optical phonons, which at 77 K is much faster than absorbing them. The hole density is $7\times10^{-4}$ of the effective valence-band density of states, so degeneracy is negligible. For a single alloy site, the Born scattering length is 0.075 of the cell size $\Omega^{1/3}$, small enough for the Born approximation in (15) to serve as an estimate. Repeated scattering on the same site still changes the rate by a relative amount of order $2(1-2x)UG_0$, where $G_0$ is the on-site Green's function at the band edge. Simple band models put this at roughly 10 to 20%, a reduction when the minority Al site repels holes, so the second digit of the mobility is not secure.

Set beside a real layer, the figure of 2100 cm²/Vs is an alloy-limited model value, not a prediction of the measured mobility. One uncertain input is $U$, which enters squared: 0.4 eV in place of 0.5 eV would raise the result by a factor 1.56. The acceptor density is low for a deliberately doped device layer, and at higher doping impurity scattering gains weight. Temperature matters too. Between 77 and 300 K the thermal number of 36 meV phonons grows about 75-fold, so for the same 9.95 meV hole their absorption rate rises from 4% of the alloy rate to about three times it. At room temperature, then, alloy disorder alone does not set the mobility in this model. The values printed by the program are in the numerical output below.

## Table of computed values

```
Luttinger gamma1, gamma2, gamma3: 6.0, 1.7, 2.4
spherical gamma = (2 gamma2 + 3 gamma3)/5: 2.120
heavy, light mass: 0.5682, 0.0977 m0
largest overlap error, 3000 random pairs: 1.2e-15
theta   0 deg: G_hh 1.0000, G_hl 0.0000
theta  30 deg: G_hh 0.8125, G_hl 0.1875
theta  60 deg: G_hh 0.4375, G_hl 0.5625
theta  90 deg: G_hh 0.2500, G_hl 0.7500
theta 180 deg: G_hh 1.0000, G_hl 0.0000
angular mean of G_hh, G_hl: 0.5000, 0.5000
shear scatterer, k = k' along x, hh factor: 0.2500
temperature: 77 K; kT: 6.635 meV
Al fraction: 0.3; alloy potential: 0.5 eV
lattice constant: 0.565 nm
volume per cation: 0.04509 nm^3
alloy strength W: 2.3673e-03 eV^2 nm^3
D_h, D_l at kT: 0.11883, 0.00847 /(eV nm^3)
relaxation time at kT: 0.6953 ps
thermal factor Gamma(2)/Gamma(5/2): 0.7523
mass factor: 2.3241
mobility, correct overlaps: 2138 cm^2/Vs
mobility, closed form: 2138 cm^2/Vs
mobility, all overlaps one: 1069 cm^2/Vs
mobility, separate bands: 5519 cm^2/Vs
separate / correct: 2.582
warping, G_hh deviation rms: 0.0553
warping, G_hh deviation max: 0.1662
warped/spherical DOS, heavy: 1.1159
warped/spherical DOS, light: 0.9966
energy 3kT/2 for the checks below: 9.953 meV
split-off energy: 0.33 eV
split-off share of light state: 3.20e-04
split-off, largest G_ll deviation: 4.79e-04
alloy rate: 1.762e+12 1/s
optical phonon energy: 36 meV
static, high-frequency permittivity: 12.0, 10.0
optical absorption / alloy rate, heavy: 0.0439
impurity / alloy rate, heavy: 0.0579
optical absorption / alloy rate, light: 0.0444
impurity / alloy rate, light: 0.1338
acoustic potential: 7.0 eV
elastic constant: 140 GPa
acoustic / alloy rate: 0.1572
hole and ionized acceptor density: 1.0e+15 cm^-3
screening length: 66.3 nm
hole density / valence-band DOS: 6.68e-04
alloy scattering length / cell size: 0.0752
```
